# The Nondegenerate Hall Factor for Power-Law Scattering, Applied to AlN: a numerical check

```python
"""Weak-field Hall factor of nondegenerate carriers in one parabolic band.
Result under test: for tau = tau0*x**s, x = E/(kB*T), s > -5/4,
  r_H = <tau^2>/<tau>^2 = Gamma(5/2)*Gamma(2s+5/2)/Gamma(s+5/2)^2,
where <...> has weight x^(3/2)*exp(-x). Acoustic scattering has s=-1/2
and r_H=3*pi/8. R_H=r_H/(n*q), with n the density and q the charge.
The AlN parameters below are rough values. The piezoelectric coupling suits
current along the c axis and is too large for current in the basal plane.
For inelastic scattering
the collision operator L replaces 1/tau, and g solves L g = 1.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma, k1

pi, hbar, e = np.pi, const.hbar, const.e


def hall_formula(s):
    return gamma(2.5) * gamma(2*s + 2.5) / gamma(s + 2.5)**2


def moment(power, fugacity=0.0):
    """Integral of x^power times the scaled thermal weight, with x=u^2."""
    def integrand(u):
        boltz = np.exp(-u*u)
        return 2*u**(2*power + 1)*boltz/(1 + fugacity*boltz)**2
    return quad(integrand, 0, 8, epsabs=1e-12, epsrel=1e-11, limit=200)[0]


def hall_quadrature(s, fugacity=0.0):
    return (moment(1.5 + 2*s, fugacity)*moment(1.5, fugacity)
            / moment(1.5 + s, fugacity)**2)


def hall_at_field(s, a):
    """Hall factor at a = cyclotron frequency times tau0."""
    def average(order):
        def integrand(u):
            tau = u**(2*s)
            return 2*u**4*np.exp(-u*u)*tau**order/(1 + (a*tau)**2)
        return quad(integrand, 0, 8, epsabs=1e-13, limit=200)[0]/gamma(2.5)
    first, second = average(1), average(2)
    return second/(first**2 + a*a*second**2)


# Thermal integrals, special cases, convergence limit and strong field.
for s in (-1.0, -0.5, 0.0, 0.5, 1.5):
    assert np.isclose(hall_quadrature(s), hall_formula(s), rtol=1e-8)
for s, value in ((-0.5, 3*pi/8), (0.5, 45*pi/128), (1.5, 315*pi/512)):
    assert np.isclose(hall_quadrature(s), value, rtol=1e-8)
for low in (1e-8, 1e-6):
    decade = quad(lambda x: x**(1.5 - 2.5)*np.exp(-x), low, 10*low)[0]
    assert np.isclose(decade, np.log(10), rtol=1e-4)
assert abs(hall_at_field(-0.5, 200.0) - 1) < 1e-3

# Boltzmann solution with unequal masses, in units hbar=kB*T=1.
test_mass = np.array([0.7, 1.6, 1.1])
test_charge = -1.0


def test_energy(k):
    return sum(k[i]**2/(2*test_mass[i]) for i in range(3))


def deviation(k, field, magnetic, s):
    energy = test_energy(k)
    tau = energy**s
    ax = test_charge*tau*field[0]/test_mass[0]
    ay = test_charge*tau*field[1]/test_mass[1]
    cx = test_charge*magnetic*tau/test_mass[0]
    cy = test_charge*magnetic*tau/test_mass[1]
    gx = (ax + cx*ay)/(1 + cx*cy)
    gy = (ay - cy*ax)/(1 + cx*cy)
    return np.exp(-energy)*(k[0]*gx + k[1]*gy)


def gradient(function, k):
    step = 1e-4
    return np.array([(function(k + step*d) - function(k - step*d))/(2*step)
                     for d in np.eye(3)])


for s in (-0.5, 1.5):
    for k in (np.array([0.8, -0.6, 0.9]), np.array([-0.5, 1.3, 0.4])):
        field, magnetic = np.array([1.0, -0.5, 0.0]), 0.4
        velocity = k/test_mass
        force = test_charge*np.cross(velocity, [0.0, 0.0, magnetic])
        drive = test_charge*field @ gradient(
            lambda p: np.exp(-test_energy(p)), k)
        turn = force @ gradient(
            lambda p: deviation(p, field, magnetic, s), k)
        relax = deviation(k, field, magnetic, s)/test_energy(k)**s
        assert abs(drive + turn + relax) < 1e-6

# Hall coefficient from currents summed on a three-dimensional grid.
count, reach = 100, 8.5
axis = (np.arange(count) + 0.5)*2*reach/count - reach
grid = np.meshgrid(*(axis*np.sqrt(m) for m in test_mass),
                   indexing="ij", sparse=True)
density_sum = np.exp(-test_energy(grid)).sum()
small_b = 1e-3
sigma = np.zeros((2, 2))
for j in range(2):
    delta = deviation(grid, np.eye(3)[j], small_b, -0.5)
    for i in range(2):
        sigma[i, j] = test_charge*np.sum(grid[i]/test_mass[i]*delta)
grid_hall = density_sum*test_charge*np.linalg.inv(sigma)[1, 0]/small_b
assert np.isclose(grid_hall, 3*pi/8, rtol=1e-3)

# Rough AlN parameters and chosen measurement conditions, in SI.
temperature = 300.0
mass = 0.30*const.m_e
deformation = 9.5*e
stiffness = 400e9
mass_density = 3300.0
kappa_static, kappa_high = 8.5, 4.6
phonon_energy = 0.100*e
coupling = 0.06
gap = 6.0*e
impurities = 1e23
net_donors = 4e23
surface_potential = 1.0
current, magnetic = 10e-6, 0.5
thickness, width, hall_voltage = 5e-6, 1e-3, 5e-3

thermal = const.k*temperature
permittivity = kappa_static*const.epsilon_0
k_thermal = np.sqrt(2*mass*thermal)/hbar
apparent_density = current*magnetic/(e*thickness*hall_voltage)
screen2 = e*e*apparent_density/(permittivity*thermal)


def acoustic_rate(x):
    return (deformation**2*thermal*mass*k_thermal*np.sqrt(x)
            / (pi*hbar**3*stiffness))


def piezo_rate(x):
    return (e*e*coupling*thermal*mass
            / (2*pi*permittivity*hbar**3*k_thermal*np.sqrt(x)))


def impurity_rate(x):
    k = k_thermal*np.sqrt(x)
    b = 4*k*k/screen2
    return (impurities*e**4*mass*(np.log1p(b) - b/(1 + b))
            / (8*pi*permittivity**2*hbar**3*k**3))


elastic = {"acoustic": acoustic_rate, "piezo": piezo_rate,
           "impurity": impurity_rate}

# Golden-rule rates: state counting and angular integration.
strength = {
    "acoustic": lambda q2: deformation**2*thermal/stiffness,
    "piezo": lambda q2: e*e*coupling*thermal/(permittivity*q2),
    "impurity": lambda q2: impurities*(e*e/permittivity/(q2+screen2))**2}


def states_below(energy):
    return (np.sqrt(2*mass*energy)/hbar)**3/(6*pi**2)


for x in (0.5, 2.0):
    energy, h = x*thermal, 1e-4
    dos = (states_below(energy*(1+h)) - states_below(energy*(1-h)))
    dos /= 2*h*energy
    k2 = k_thermal**2*x
    for name, rate in elastic.items():
        scale = strength[name](2*k2)
        # u = 1-cos(theta) = exp(z) resolves small-angle scattering.
        angular = quad(lambda z: np.exp(2*z)
                       * strength[name](2*k2*np.exp(z))/scale,
                       -25, np.log(2), epsabs=1e-12, limit=300)[0]
        direct = 2*pi/hbar*dos/2*scale*angular
        assert np.isclose(direct, rate(x), rtol=1e-5)

# Polar-optical collision operator on ladders of energies.
w = phonon_energy/thermal
phonons = 1/np.expm1(w)
polar_scale = (e*e*(phonon_energy/hbar)*mass
               * (1/kappa_high - 1/kappa_static)
               / (4*pi*const.epsilon_0*hbar**2*k_thermal))
rungs = int(np.ceil(50/w))


def polar_kernel(x, x_final):
    k, kf = np.sqrt(x), np.sqrt(x_final)
    s0 = np.log((k + kf)/np.abs(k - kf))/(k*kf)
    s1 = -1/(k*kf) + (x + x_final)*s0/(2*k*kf)
    return kf*s0, kf**2*s1/k


def operator(channels, nodes=80):
    t, weight_t = np.polynomial.legendre.leggauss(nodes)
    t, weight_t = (t[:, None] + 1)/2, weight_t[:, None]/2
    x = w*t*t + w*np.arange(rungs)
    weight = 2*w*t*weight_t*x**1.5*np.exp(-x)/gamma(2.5)
    matrix = np.zeros((nodes, rungs, rungs))
    i = np.arange(rungs)
    for name in channels:
        if name != "polar":
            matrix[:, i, i] += elastic[name](x)
            continue
        out, back = polar_kernel(x, x + w)
        matrix[:, i, i] += polar_scale*phonons*out
        matrix[:, i[:-1], i[1:]] -= polar_scale*phonons*back[:, :-1]
        out, back = polar_kernel(x[:, 1:], x[:, :-1])
        matrix[:, i[1:], i[1:]] += polar_scale*(phonons + 1)*out
        matrix[:, i[1:], i[:-1]] -= polar_scale*(phonons + 1)*back
    return weight, matrix


def transport(channels, omega=0.0, nodes=80):
    """Return drift mobility at zero field and the Hall factor."""
    weight, matrix = operator(channels, nodes)
    rhs = np.ones((nodes, rungs, 1))
    if omega:
        g = np.linalg.solve(matrix + 1j*omega*np.eye(rungs), rhs)[..., 0]
        mean = np.sum(weight*g)
        return None, -mean.imag/omega/abs(mean)**2
    g = np.linalg.solve(matrix, rhs)[..., 0]
    mean = np.sum(weight*g)
    return e*mean/mass, np.sum(weight*g*g)/mean**2


weight, matrix = operator(["polar"])
mean_loss = np.sum(weight*matrix.sum(axis=2))
bessel_loss = (polar_scale*phonons*w*np.exp(w/2)*k1(w/2)/gamma(2.5))
assert np.isclose(mean_loss, bessel_loss, rtol=1e-5)

names = ["acoustic", "piezo", "impurity", "polar"]
single = {name: transport([name]) for name in names}
mobility_all, hall_all = transport(names)
mobility_rest, hall_rest = transport(names[1:])
mobility_acoustic = (2*np.sqrt(2*pi)*e*hbar**4*stiffness
                     / (3*mass**2.5*thermal**1.5*deformation**2))
assert np.isclose(single["acoustic"][0], mobility_acoustic, rtol=1e-6)
assert np.isclose(single["acoustic"][1], 3*pi/8, rtol=1e-6)
assert np.isclose(single["piezo"][1], 45*pi/128, rtol=1e-6)
assert np.isclose(transport(names, omega=1e9)[1], hall_all, rtol=1e-5)
assert np.allclose(transport(names, nodes=140), (mobility_all, hall_all),
                   rtol=1e-4)
assert 1/mobility_all >= sum(1/v[0] for v in single.values())*(1 - 1e-9)

# Measurement results and sizes of neglected effects.
omega_c = e*magnetic/mass
tau0 = 1/acoustic_rate(1.0)
hall_ac = hall_formula(-0.5)
hall_ac_field = hall_at_field(-0.5, omega_c*tau0)
assert np.isclose(transport(["acoustic"], omega_c)[1], hall_ac_field,
                  rtol=1e-5)
hall_all_field = transport(names, omega_c)[1]
density_ac = hall_ac*apparent_density
density_all = hall_all*apparent_density
band_density = 2*(mass*thermal/(2*pi*hbar**2))**1.5
hall_degenerate = hall_quadrature(-0.5, density_ac/band_density)
sound = np.sqrt(stiffness/mass_density)
phonon_ratio = 2*hbar*k_thermal*sound/thermal
quantum_shift = phonon_ratio/2/np.tanh(phonon_ratio/2) - 1
depletion = np.sqrt(2*permittivity*surface_potential/(e*net_donors))
drive_field = current/(density_all*e*mobility_all*thickness*width)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


for s in (-0.5, 0.0, 0.5, 1.5):
    show(f"Hall factor, s={s}", hall_formula(s), form=".5f")
show("Hall factor from 3D sum, unequal masses", grid_hall, form=".5f")
show("Temperature", temperature, "K")
show("Effective mass / electron mass", mass/const.m_e)
show("Deformation potential", deformation/e, "eV")
show("Elastic stiffness", stiffness/1e9, "GPa")
show("Mass density", mass_density/1000, "g/cm3")
show("Static relative permittivity", kappa_static)
show("High-frequency relative permittivity", kappa_high)
show("Polar phonon energy", phonon_energy/e, "eV")
show("Piezoelectric coupling squared", coupling)
show("Band gap", gap/e, "eV")
show("Ionized impurity density", impurities/1e6, "cm^-3")
show("Net donor density", net_donors/1e6, "cm^-3")
show("Surface potential", surface_potential, "V")
show("Current", current*1e6, "uA")
show("Magnetic field", magnetic, "T")
show("Film thickness", thickness*1e9, "nm")
show("Bar width", width*1e3, "mm")
show("Hall voltage magnitude", hall_voltage*1e3, "mV")
show("Thermal energy", thermal/e, "eV")
show("Acoustic tau at E=kB*T", tau0*1e12, "ps")
show("Density with r_H=1", apparent_density/1e6, "cm^-3")
show("Density with r_H=3*pi/8", density_ac/1e6, "cm^-3")
show("Density with all-channel r_H", density_all/1e6, "cm^-3")
for name in names:
    show(f"Drift mobility, {name} only", single[name][0]*1e4, "cm2/Vs")
    show(f"Hall factor, {name} only", single[name][1], form=".4f")
show("Hall mobility, acoustic only", hall_ac*mobility_acoustic*1e4,
     "cm2/Vs")
show("Drift mobility, all channels", mobility_all*1e4, "cm2/Vs")
show("Hall factor, all channels", hall_all, form=".4f")
show("Hall mobility, all channels", hall_all*mobility_all*1e4, "cm2/Vs")
show("Drift mobility without acoustic", mobility_rest*1e4, "cm2/Vs")
show("Hall factor without acoustic", hall_rest, form=".4f")
show("Density change if 3*pi/8 replaces all-channel r_H",
     100*(hall_ac/hall_all - 1), "%", ".2f")
show("Density / band effective density", density_ac/band_density)
show("Degeneracy shift of acoustic r_H",
     100*(hall_degenerate/hall_ac - 1), "%", ".4f")
show("Finite-B shift, acoustic only", 100*(hall_ac_field/hall_ac-1),
     "%", ".3f")
show("Finite-B shift, all channels", 100*(hall_all_field/hall_all-1),
     "%", ".4f")
show("Landau spacing / thermal energy", hbar*omega_c/thermal)
show("Acoustic phonon energy / kB*T, elastic backscattering at E=kB*T", phonon_ratio)
show("Equipartition error for that phonon, absorption plus emission", 100*quantum_shift, "%", ".3f")
show("Thermal energy / band gap", 100*thermal/gap, "%", ".3f")
show("Surface depletion / thickness", 100*depletion/thickness, "%", ".3f")
show("Driving electric field", drive_field/1e8, "MV/cm")
show("Drift speed / sound speed", mobility_all*drive_field/sound)
print("OK")
```

Printed output:

```
Hall factor, s=-0.5: 1.17810
Hall factor, s=0.0: 1.00000
Hall factor, s=0.5: 1.10447
Hall factor, s=1.5: 1.93282
Hall factor from 3D sum, unequal masses: 1.17809
Temperature: 300 K
Effective mass / electron mass: 0.3
Deformation potential: 9.5 eV
Elastic stiffness: 400 GPa
Mass density: 3.3 g/cm3
Static relative permittivity: 8.5
High-frequency relative permittivity: 4.6
Polar phonon energy: 0.1 eV
Piezoelectric coupling squared: 0.06
Band gap: 6 eV
Ionized impurity density: 1e+17 cm^-3
Net donor density: 4e+17 cm^-3
Surface potential: 1 V
Current: 10 uA
Magnetic field: 0.5 T
Film thickness: 5000 nm
Bar width: 1 mm
Hall voltage magnitude: 5 mV
Thermal energy: 0.02585 eV
Acoustic tau at E=kB*T: 1.246 ps
Density with r_H=1: 1.248e+15 cm^-3
Density with r_H=3*pi/8: 1.471e+15 cm^-3
Density with all-channel r_H: 1.505e+15 cm^-3
Drift mobility, acoustic only: 5494 cm2/Vs
Hall factor, acoustic only: 1.1781
Drift mobility, piezo only: 1266 cm2/Vs
Hall factor, piezo only: 1.1045
Drift mobility, impurity only: 2449 cm2/Vs
Hall factor, impurity only: 1.7920
Drift mobility, polar only: 1581 cm2/Vs
Hall factor, polar only: 1.1401
Hall mobility, acoustic only: 6472 cm2/Vs
Drift mobility, all channels: 375.7 cm2/Vs
Hall factor, all channels: 1.2055
Hall mobility, all channels: 452.9 cm2/Vs
Drift mobility without acoustic: 416.6 cm2/Vs
Hall factor without acoustic: 1.2380
Density change if 3*pi/8 replaces all-channel r_H: -2.27 %
Density / band effective density: 0.0003567
Degeneracy shift of acoustic r_H: -0.0022 %
Finite-B shift, acoustic only: -3.473 %
Finite-B shift, all channels: -0.0031 %
Landau spacing / thermal energy: 0.007463
Acoustic phonon energy / kB*T, elastic backscattering at E=kB*T: 0.2529
Equipartition error for that phonon, absorption plus emission: 0.533 %
Thermal energy / band gap: 0.431 %
Surface depletion / thickness: 0.969 %
Driving electric field: 2.208e-06 MV/cm
Drift speed / sound speed: 0.0007535
OK
```
